# Barrier Loss under Force: Bell's Line and the Fold Law: a numerical check

```python
"""
Barrier on a force-tilted surface W = V - F q.
Result under test: near the critical force Fc, with eps = Fc - F,
    barrier = (4 sqrt(2)/3) a^(3/2) |c|^(-1/2) eps^(3/2) [1 + O(eps)],
where v is the unit null vector of the Hessian of W at the fold,
a = v.grad(q) > 0 and c = third derivative of W along v (c < 0).
At small force: barrier = barrier0 - F*dq0 + F^2 (chi_min - chi_sad)/2,
where dq0 is the zero-force separation of saddle and minimum in q and
chi = grad(q)^T Hessian^-1 grad(q).
Units: eV, angstrom, eV/angstrom. The model parameters are round numbers.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

# ---------- model surface and pulling coordinate ----------
well_height, valley_stiffness = 1.0, 4.0
anchor_x, anchor_y = -4.0, -1.0
temperature = 300.0
kT = constants.k * temperature / constants.e
nN_per_unit = constants.e / constants.angstrom * 1e9

X, Y, FORCE = sp.symbols("x y F", real=True)
V_sym = (sp.Integer(1) * well_height * (X**2 - 1)**2
         + valley_stiffness * (Y - X**2 / 2)**2 / 2)
q_sym = sp.sqrt((X - anchor_x)**2 + (Y - anchor_y)**2)
W_sym = V_sym - FORCE * q_sym
V = sp.lambdify((X, Y), V_sym, "numpy")
q = sp.lambdify((X, Y), q_sym, "numpy")
grad_V = sp.lambdify((X, Y), [V_sym.diff(X), V_sym.diff(Y)], "numpy")
grad_q = sp.lambdify((X, Y), [q_sym.diff(X), q_sym.diff(Y)], "numpy")
hess_W = sp.lambdify((X, Y, FORCE), sp.hessian(W_sym, (X, Y)), "numpy")
third_W = sp.lambdify((X, Y, FORCE), [
    W_sym.diff(X, 3), W_sym.diff(X, 2, Y),
    W_sym.diff(X, Y, 2), W_sym.diff(Y, 3)], "numpy")


def curve_point(x):
    """Point (x, y) where grad V is parallel to grad q, and its force."""
    def parallel(y):
        gv, gq = grad_V(x, y), grad_q(x, y)
        return gv[0] * gq[1] - gv[1] * gq[0]
    y = brentq(parallel, x * x / 2 - 0.1, x * x / 2 + 1.0,
               xtol=1e-15, rtol=1e-14)
    gv, gq = np.array(grad_V(x, y)), np.array(grad_q(x, y))
    return y, gv @ gq / (gq @ gq)


# Critical force as the largest force on the stretch of the stationary
# curve between the unloaded minimum and the unloaded saddle
top = minimize_scalar(lambda x: -curve_point(x)[1], bounds=(-0.95, -0.3),
                      method="bounded", options={"xatol": 1e-9})
x_top, Fc = top.x, -top.fun


def stationary_pair(F):
    """Minimum and saddle of the tilted surface, found by bracketing."""
    pair = []
    for left, right in ((-1.02, x_top), (x_top, 0.02)):
        x = brentq(lambda z: curve_point(z)[1] - F, left, right,
                   xtol=1e-15, rtol=1e-14)
        pair.append(np.array([x, curve_point(x)[0]]))
    return pair


def barrier_and_separation(F):
    low, high = stationary_pair(F)
    separation = q(*high) - q(*low)
    return V(*high) - V(*low) - F * separation, separation


# ---------- fold from the singular Hessian: second road to Fc ----------
def fold_equations(z):
    x, y, F = z
    residual = np.array(grad_V(x, y)) - F * np.array(grad_q(x, y))
    return [residual[0], residual[1], np.linalg.det(hess_W(x, y, F))]


fold = fsolve(fold_equations, [-0.7, 0.45, 2.2], xtol=1e-13)
assert np.max(np.abs(fold_equations(fold))) < 1e-9
assert abs(fold[2] - Fc) < 1e-9
fold_eigs, fold_vecs = np.linalg.eigh(hess_W(*fold))
assert abs(fold_eigs[0]) < 1e-8 and fold_eigs[1] > 0.1
v = fold_vecs[:, 0]
if v @ np.array(grad_q(*fold[:2])) < 0:
    v = -v
a = v @ np.array(grad_q(*fold[:2]))
c = np.dot(third_W(*fold), [v[0]**3, 3 * v[0]**2 * v[1],
                            3 * v[0] * v[1]**2, v[1]**3])
assert a > 0 and c < 0
fold_prefactor = 4 * np.sqrt(2) / 3 * a**1.5 / np.sqrt(-c)

# ---------- barrier, geometry and soft modes close to the fold ----------
near_rows = []
for eps in (1e-1, 1e-2, 1e-3, 1e-4):
    low, high = stationary_pair(Fc - eps)
    barrier, separation = barrier_and_separation(Fc - eps)
    soft_min = np.linalg.eigvalsh(hess_W(*low, Fc - eps))
    soft_sad = np.linalg.eigvalsh(hess_W(*high, Fc - eps))
    assert soft_min[0] > 0 and soft_sad[0] < 0 < soft_sad[1]
    ratio = barrier / (fold_prefactor * eps**1.5)
    near_rows.append((eps, barrier, ratio, eps * separation / barrier,
                      soft_min[0], soft_sad[0]))
corrections = [(row[2] - 1) / row[0] for row in near_rows]
assert abs(near_rows[-1][2] - 1) < 1e-3
# A relative correction of order sqrt(eps) would make these differ strongly
assert abs(corrections[1] - corrections[2]) < 0.02
half_step = (high - low) / 2
predicted_step = np.sqrt(2 * a * eps / -c) * v
assert np.linalg.norm(half_step - predicted_step) < (
    2e-3 * np.linalg.norm(predicted_step))
soft_formula = np.sqrt(2 * a * -c * eps)
assert abs((soft_min[0] - soft_sad[0]) / 2 / soft_formula - 1) < 2e-3

# ---------- small-force expansion, by finite differences ----------
barrier0, dq0 = barrier_and_separation(0.0)
min0, sad0 = stationary_pair(0.0)
step = 1e-3
plus = barrier_and_separation(step)[0]
minus = barrier_and_separation(-step)[0]
slope_fd = (plus - minus) / (2 * step)
curvature_fd = (plus - 2 * barrier0 + minus) / step**2
chi = []
for point in (min0, sad0):
    gq = np.array(grad_q(*point))
    chi.append(gq @ np.linalg.solve(hess_W(*point, 0.0), gq))
curvature = chi[0] - chi[1]
assert abs(slope_fd + dq0) < 1e-5
assert abs(curvature_fd - curvature) < 1e-4

# Slope relation at a finite force, and the integral over all forces
F_mid = Fc / 2
slope_mid = (barrier_and_separation(F_mid + step)[0]
             - barrier_and_separation(F_mid - step)[0]) / (2 * step)
assert abs(slope_mid + barrier_and_separation(F_mid)[1]) < 1e-5
nodes, weights = np.polynomial.legendre.leggauss(24)
eta = np.sqrt(Fc) * (nodes + 1) / 2
force_integral = np.sqrt(Fc) / 2 * sum(
    w * 2 * e * barrier_and_separation(Fc - e * e)[1]
    for w, e in zip(weights, eta))
assert abs(force_integral - barrier0) < 1e-6

# ---------- gradient flow just below and just above Fc ----------
flow_start = stationary_pair(Fc - 0.1)[0]
flow_end = []
for F in (Fc - 0.02, Fc + 0.02):
    flow = solve_ivp(
        lambda t, z: F * np.array(grad_q(*z)) - np.array(grad_V(*z)),
        (0, 300), flow_start, method="LSODA", rtol=1e-8, atol=1e-10)
    assert flow.success
    flow_end.append(flow.y[:, -1])
assert np.linalg.norm(flow_end[0] - stationary_pair(Fc - 0.02)[0]) < 1e-4
assert flow_end[1][0] > 0.5

# ---------- cubic potential: one 3/2 law at all forces ----------
# V = 3 z^2 - 2 z^3: unit barrier, unit separation, critical force 3/2
for F in (0.0, 0.3, 0.9, 1.4):
    z_min, z_sad = np.sort(np.roots([-6, 6, -F]).real)
    cubic = [3 * z**2 - 2 * z**3 - F * z for z in (z_min, z_sad)]
    assert abs(cubic[1] - cubic[0] - (1 - F / 1.5)**1.5) < 1e-12

# ---------- Morse bond: fold law holds, Bell's law does not ----------
# Unit depth and unit range parameter; the inflection is at x = ln 2
morse = lambda x: (1 - np.exp(-x))**2
morse_slope = lambda x: 2 * np.exp(-x) * (1 - np.exp(-x))
morse_Fc = morse_slope(np.log(2))


def morse_barrier(F):
    low = brentq(lambda x: morse_slope(x) - F, 0, np.log(2), xtol=1e-15)
    high = brentq(lambda x: morse_slope(x) - F, np.log(2), 40, xtol=1e-14)
    return morse(high) - morse(low) - F * (high - low)


morse_rows = []
for fraction in (1e-2, 1e-4, 1e-6):
    F = fraction * morse_Fc
    mean_slope = (1 - morse_barrier(F)) / F
    log_law = 1 + np.log(4 / fraction)
    assert abs(mean_slope / log_law - 1) < 0.01
    morse_rows.append((fraction, mean_slope, log_law))
morse_fold = morse_barrier(morse_Fc * (1 - 1e-3)) / 1e-3**1.5
assert abs(morse_fold - 2 / 3) < 1e-3

# ---------- symmetric exception: a = c = 0 gives a pitchfork ----------
# V = y^2/2 + (1-y)x^2/2 - x^4/4, q = y, critical force 1
pitch_barriers = []
for eps in (0.04, 0.01):
    F = 1 - eps
    gradient = lambda z: [z[0] * (1 - z[1] - z[0]**2),
                          z[1] - z[0]**2 / 2 - F]
    xs, ys = fsolve(gradient, [0.8 * np.sqrt(eps), 1 - 0.67 * eps],
                    xtol=1e-13)
    xm, ym = fsolve(gradient, [0.0, F], xtol=1e-13)
    assert xs > 0.1 * np.sqrt(eps) and abs(xm) < 1e-10
    energy = lambda x, y: y*y/2 + (1-y)*x*x/2 - x**4/4 - F*y
    pitch_barriers.append(energy(xs, ys) - energy(xm, ym))
pitch_exponent = np.log(pitch_barriers[0] / pitch_barriers[1]) / np.log(4)
assert abs(pitch_exponent - 2) < 1e-6

# ---------- comparison over the force range and thermal scales ----------
table = []
for fraction in (0, 0.02, 0.1, 0.25, 0.5, 0.75, 0.9, 0.99):
    F = fraction * Fc
    table.append((fraction, F, barrier_and_separation(F)[0],
                  barrier0 - F * dq0, fold_prefactor * (Fc - F)**1.5))
assert abs(table[1][3] - table[1][2]) < abs(table[1][4] - table[1][2])
assert abs(table[-1][4] - table[-1][2]) < abs(table[-1][3] - table[-1][2])
assert curvature > 0
F_quadratic = np.sqrt(2 * kT / curvature)
eps_thermal = brentq(lambda e: barrier_and_separation(Fc - e)[0] - kT,
                     1e-4, 1.0)

# ---------- printed results ----------
print(f"Well height h = {well_height:.1f} eV")
print(f"Valley stiffness k = {valley_stiffness:.1f} eV/A^2")
print(f"Anchor = ({anchor_x:.1f}, {anchor_y:.1f}) A")
print(f"Zero-force minimum = ({min0[0]:.4f}, {min0[1]:.4f}) A")
print(f"Zero-force saddle = ({abs(sad0[0]):.4f}, {abs(sad0[1]):.4f}) A")
print(f"q at minimum, saddle = {q(*min0):.5f}, {q(*sad0):.5f} A")
print(f"Zero-force barrier = {barrier0:.6f} eV")
print(f"Bell distance dq0 = {dq0:.6f} A")
print(f"Finite-difference slope at F=0 = {slope_fd:.6f} A")
print(f"chi minimum, saddle = {chi[0]:.6f}, {chi[1]:.6f} A^2/eV")
print(f"Barrier curvature, formula = {curvature:.6f} A^2/eV")
print(f"Barrier curvature, differences = {curvature_fd:.6f} A^2/eV")
print(f"Critical force = {Fc:.6f} eV/A = {Fc * nN_per_unit:.4f} nN")
print(f"Fc from singular Hessian = {fold[2]:.6f} eV/A")
print(f"Fold point = ({fold[0]:.5f}, {fold[1]:.5f}) A")
print(f"Stiff eigenvalue at fold = {fold_eigs[1]:.5f} eV/A^2")
print(f"Null vector v = ({v[0]:.5f}, {v[1]:.5f})")
print(f"a = {a:.6f} (dimensionless); c = {c:.6f} eV/A^3")
print(f"Fold prefactor = {fold_prefactor:.6f} eV/(eV/A)^1.5")
print(f"Fold-law slope at F=0 = {-1.5*fold_prefactor*np.sqrt(Fc):.5f} A")
print(f"Integral of separation over force = {force_integral:.6f} eV")
print("Near fold: eps eV/A | barrier eV | ratio to law | exponent")
for row in near_rows:
    print(f"  {row[0]:.0e} | {row[1]:.6e} | {row[2]:.6f} | {row[3]:.6f}")
print("Soft eigenvalues: eps eV/A | minimum, saddle eV/A^2")
for row in near_rows:
    print(f"  {row[0]:.0e} | {row[4]:.6f}, {row[5]:.6f}")
print(f"Soft-mode formula at eps=1e-4 eV/A: {soft_formula:.6f} eV/A^2")
print("F/Fc | F eV/A | full barrier, Bell, fold law (eV)")
for row in table:
    print(f"  {row[0]:.2f} | {row[1]:.5f} | {row[2]:.6f}, "
          f"{row[3]:.6f}, {row[4]:.6f}")
print(f"Bell line reaches zero at F = {barrier0 / dq0:.5f} eV/A")
print(f"kT at {temperature:.0f} K = {kT:.6f} eV")
print(f"Quadratic term equals kT at F = {F_quadratic:.5f} eV/A")
print(f"Full barrier equals kT at Fc-F = {eps_thermal:.5f} eV/A")
print(f"Flow end x, Fc-0.02 eV/A: {flow_end[0][0]:.5f} A")
print(f"Flow end x, Fc+0.02 eV/A: {flow_end[1][0]:.5f} A")
print("Morse: F/Fc | mean slope, log law (range units)")
for row in morse_rows:
    print(f"  {row[0]:.0e} | {row[1]:.5f}, {row[2]:.5f}")
print(f"Morse fold coefficient = {morse_fold:.5f} (depth units)")
print(f"Pitchfork barrier exponent = {pitch_exponent:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
Well height h = 1.0 eV
Valley stiffness k = 4.0 eV/A^2
Anchor = (-4.0, -1.0) A
Zero-force minimum = (-1.0000, 0.5000) A
Zero-force saddle = (0.0000, 0.0000) A
q at minimum, saddle = 3.35410, 4.12311 A
Zero-force barrier = 1.000000 eV
Bell distance dq0 = 0.769004 A
Finite-difference slope at F=0 = -0.769004 A
chi minimum, saddle = 0.075000, -0.220588 A^2/eV
Barrier curvature, formula = 0.295588 A^2/eV
Barrier curvature, differences = 0.295588 A^2/eV
Critical force = 2.280604 eV/A = 3.6539 nN
Fc from singular Hessian = 2.280604 eV/A
Fold point = (-0.68936, 0.46883) A
Stiff eigenvalue at fold = 6.04888 eV/A^2
Null vector v = (0.75783, -0.65246)
a = 0.428109 (dimensionless); c = -6.122023 eV/A^3
Fold prefactor = 0.213471 eV/(eV/A)^1.5
Fold-law slope at F=0 = -0.48356 A
Integral of separation over force = 1.000000 eV
Near fold: eps eV/A | barrier eV | ratio to law | exponent
  1e-01 | 6.868327e-03 | 1.017449 | 1.517036
  1e-02 | 2.138454e-04 | 1.001756 | 1.501751
  1e-03 | 6.751720e-06 | 1.000176 | 1.500176
  1e-04 | 2.134744e-07 | 1.000018 | 1.500018
Soft eigenvalues: eps eV/A | minimum, saddle eV/A^2
  1e-01 | 0.630841, -0.839704
  1e-02 | 0.218638, -0.240041
  1e-03 | 0.071340, -0.073485
  1e-04 | 0.022788, -0.023003
Soft-mode formula at eps=1e-4 eV/A: 0.022895 eV/A^2
F/Fc | F eV/A | full barrier, Bell, fold law (eV)
  0.00 | 0.00000 | 1.000000, 1.000000, 0.735213
  0.02 | 0.04561 | 0.965231, 0.964924, 0.713267
  0.10 | 0.22806 | 0.832229, 0.824621, 0.627736
  0.25 | 0.57015 | 0.608528, 0.561552, 0.477535
  0.50 | 1.14030 | 0.308623, 0.123103, 0.259937
  0.75 | 1.71045 | 0.100777, -0.315345, 0.091902
  0.90 | 2.05254 | 0.024167, -0.578414, 0.023249
  0.99 | 2.25780 | 0.000738, -0.736255, 0.000735
Bell line reaches zero at F = 1.30038 eV/A
kT at 300 K = 0.025852 eV
Quadratic term equals kT at F = 0.41823 eV/A
Full barrier equals kT at Fc-F = 0.23828 eV/A
Flow end x, Fc-0.02 eV/A: -0.72785 A
Flow end x, Fc+0.02 eV/A: 1.27543 A
Morse: F/Fc | mean slope, log law (range units)
  1e-02 | 6.98896, 6.99146
  1e-04 | 11.59661, 11.59663
  1e-06 | 16.20180, 16.20180
Morse fold coefficient = 0.66680 (depth units)
Pitchfork barrier exponent = 2.000000
ALL CHECKS PASSED
```
